# Why the muonium recoil formula fails for hydrogen's hyperfine splitting

A lepton of mass $m$ is bound in the 1S state to a heavier spin-1/2 particle of mass $M$ and opposite unit charge. The contact interaction of the two magnetic moments splits the level into a triplet and a singlet by the Fermi energy $E_F$. At relative order $\alpha\,m/M$ the two particles exchange two photons whose momenta $Q$ reach far above the atomic scale, and between the exchanges the heavy particle recoils. In muonium both particles are pointlike, and the relative correction $\delta=\Delta E_{\rm hfs}/E_F$ is

$$\delta_{\rm point}=-\frac{3\alpha}{\pi}\,\frac{mM}{M^2-m^2}\,\ln\frac{M}{m}.$$

**The belief and its appeal.** The belief is that this formula, with the proton mass inserted, gives the recoil correction of hydrogen, at least to logarithmic accuracy. The logarithm is an integral $\int dQ/Q$ over $mc\ll Q\ll Mc$. In hydrogen $\ln(M/m)=7.5$, and over most of that range the photon wavelength far exceeds the proton radius, so the proton looks like a point. Its large moment seems accounted for, since $E_F$ contains it. The belief is right that a $\ln m$ survives. It fails because the correction is not proportional to the moment, and because constants that cancel for a point Dirac particle stop cancelling.

**Conventions.** Atomic units are used, with $\alpha=1/c$. Since $\delta$ is dimensionless, the covariant algebra is done with $c=1$ and $e^2=4\pi\alpha$; to return to atomic units read $mc$, $Mc$, $m_rc$ for $m$, $M$, $m_r=mM/(m+M)$. The metric is $(+,-,-,-)$, $\epsilon^{0123}=-1$, spinors at rest obey $\bar u u=1$. The lepton anomaly and radiative corrections are omitted. For incoming photon momentum $k$ the nuclear vertex is

$$\Gamma^\mu(k)=F_1\gamma^\mu+\frac{i\sigma^{\mu\alpha}k_\alpha}{2M}F_2=F_1\gamma^\mu-\frac a2[\gamma^\mu,\not k],\qquad a=\frac{F_2}{2M},$$

with $F_1(0)=1$, $F_2(0)=\kappa$, $\mu=1+\kappa$, $G_M=F_1+F_2$, $G_E=F_1-\tau_pF_2$, $\tau_p=Q^2/4M^2$, $Q^2=-q^2$. Using this vertex twice with a free propagator between defines the Born amplitude; excited intermediate states (polarizability) are not computed. The moments $-e\boldsymbol\sigma/2m$ and $\mu e\boldsymbol\sigma'/2M$ interact by $-\tfrac23\boldsymbol\mu_1\!\cdot\!\boldsymbol\mu_2\,\delta^3(\mathbf r)$. Triplet minus singlet of $\boldsymbol\sigma\cdot\boldsymbol\sigma'$ is $1-(-3)=4$, so $E_F=8\pi\alpha\mu|\psi(0)|^2/(3mM)$, which is $\tfrac83\mu m_r^3/(mMc^2)$ hartree.

## The two-photon integral

For $Q\gg\alpha m$ the external momenta are negligible, and the amplitude $\mathcal M$ at threshold acts as a contact potential, $\Delta E=-|\psi(0)|^2\mathcal M$. A particle with $P=Mn$, $n=(1,\mathbf 0)$, that absorbs $q=(\nu,\mathbf q)$ at index $\mu$ and emits it at $\nu$ contributes two vertices and one propagator, $(ie)^2i=-ie^2$, times

$$t^{\mu\nu}=\bar u\Big[\Gamma^\nu(-q)\frac{\not P+\not q+M}{d}\Gamma^\mu(q)+\Gamma^\mu(q)\frac{\not P-\not q+M}{\tilde d}\Gamma^\nu(-q)\Big]u,$$

with $d=2M\nu-Q^2$ and $\tilde d=-2M\nu-Q^2$. The lepton tensor $\ell^{\mu\nu}$ has $F_1=1$, $F_2=0$, $M\to m$. The nucleus emits where the lepton absorbs, so it enters as $t_{\nu\mu}$. The product of two two-term tensors counts the box and the crossed box twice each, and the photon propagators give $(-i/q^2)^2=-1/q^4$:

$$i\mathcal M=\frac12\int\!\frac{d^4q}{(2\pi)^4}\Big(-\frac1{q^4}\Big)(-ie^2)^2\,\ell^{\mu\nu}t_{\nu\mu}=\frac{e^4}{2}\int\!\frac{d^4q}{(2\pi)^4}\frac{\ell^{\mu\nu}t_{\nu\mu}}{q^4}.$$

The zeros of $d$ lie at $\nu=-M\pm\sqrt{M^2+\mathbf q^2}$, the positive one below the real axis and the negative one above; $\tilde d$ mirrors them, and the photon poles and the timelike singularities of the form factors lie likewise. The contour can therefore be rotated to $\nu=iQx$, $x=\cos\chi$, with $d^4q=i\,4\pi Q^3\sin^2\!\chi\,d\chi\,dQ$ after the average over $\hat{\mathbf q}$. With $\Delta$ the triplet-minus-singlet value of $\ell^{\mu\nu}t_{\nu\mu}$, the prefactor is $\frac{3mM}{8\pi\alpha\mu}\cdot\frac{16\pi^2\alpha^2}{2}\cdot\frac{4\pi}{16\pi^4}$, so

$$\delta=-\frac{3\alpha mM}{4\pi^2\mu}\int\frac{dQ}{Q}\int_0^\pi d\chi\,\sin^2\!\chi\;\Delta .$$

## The spin part of the Compton tensor

Put $P'=P+q$ and $\not q=\not P'-\not P$. With $\not Pu=Mu$, $\gamma^\mu\not P'=2P'^\mu-\not P'\gamma^\mu$ and $\not P\gamma^\mu u=(2P^\mu-M\gamma^\mu)u$, one finds $[\gamma^\mu,\not q]u=[2(P+P')^\mu-2(\not P'+M)\gamma^\mu]u$. Writing $\not P'+M=2M+(\not P'-M)$ and $F_1+2Ma=G_M$,

$$\Gamma^\mu(q)u=[X^\mu+a(\not P'-M)\gamma^\mu]u,\qquad X^\mu=G_M\gamma^\mu-a(2P+q)^\mu,$$

and the same steps acting leftward give $\bar u\Gamma^\nu(-q)=\bar u[X^\nu+a\gamma^\nu(\not P'-M)]$. Because $(\not P'-M)(\not P'+M)=d$, the first term of $t^{\mu\nu}$ is

$$\frac{\bar uX^\nu(\not P'+M)X^\mu u}{d}+a\,\bar u(\gamma^\nu X^\mu+X^\nu\gamma^\mu)u+a^2\,\bar u\gamma^\nu(\not P'-M)\gamma^\mu u .$$

Define $E[k,w]^{\mu\nu}=i\epsilon^{\mu\nu\alpha\beta}k_\alpha w_\beta$, $s=(0,\boldsymbol\sigma)$ and $V=(0,\,i\,\mathbf q\times\boldsymbol\sigma)$. The spin-dependent parts follow from the upper block of $\gamma^j\gamma^i$, which is $-\sigma^j\sigma^i$, with spin part $i\epsilon^{ijk}\sigma^k$.

- $\bar u\gamma^\mu u$ and $\bar u(\not P'+M)u$ carry no spin.
- $\bar u\gamma^\nu\gamma^\mu u\to E[n,s]$, whose only components are $i\epsilon^{ijk}\sigma^k$.
- $\bar u\gamma^\nu\not k\gamma^\mu u\to-E[k,s]$. Only the totally antisymmetric part of three matrices carries spin, three spatial matrices have no upper block, and $\gamma^j\gamma^0\gamma^i=-\gamma^0\gamma^j\gamma^i$ fixes the rest. Hence $\not P'+M$ gives $-E[q,s]$ and $\not P'-M$ gives $-E[q,s]-2ME[n,s]$.
- $\bar u\gamma^\nu(\not P'+M)u\to V^\nu$ and $\bar u(\not P'+M)\gamma^\mu u\to-V^\mu$, by contracting the second line with $q$.

With $(A\wedge V)^{\mu\nu}=A^\mu V^\nu-A^\nu V^\mu$ the first term has the spin part

$$\frac{-G_M^2E[q,s]-aG_M(2P+q)\wedge V}{d}+2aG_ME[n,s]-a^2\big(E[q,s]+2ME[n,s]\big).$$

The second term follows from $q\to-q$, $\mu\leftrightarrow\nu$: $E[q,s]$ and $P\wedge V$ keep their sign, while $E[n,s]$ and $q\wedge V$ change it, so $E[n,s]$ cancels. With $D=d\tilde d=Q^4-4M^2\nu^2$, $1/d+1/\tilde d=-2Q^2/D$, $1/d-1/\tilde d=-4M\nu/D$ and $4Ma=2F_2$,

$$t=\Big(\frac{2Q^2G_M^2}{D}-\frac{F_2^2}{2M^2}\Big)E[q,s]+\frac{2G_MF_2}{D}\big(Q^2\,n\wedge V+\nu\,q\wedge V\big).$$

The last bracket equals $-\mathbf q^2E[q,s]+\nu(s\cdot q)E[q,n]$, with $\mathbf q^2=Q^2+\nu^2$. For the $0i$ components the bracket is $(Q^2+\nu^2)V^i$, while $E[q,s]^{0i}=-V^i$ and $E[q,n]^{0i}=0$. For $ij$ it is $\nu\epsilon^{ijk}(\mathbf q\times\mathbf V)^k=i\nu\epsilon^{ijk}[q^k(\mathbf q\cdot\boldsymbol\sigma)-\mathbf q^2\sigma^k]$, while $E[q,s]^{ij}=i\nu\epsilon^{ijk}\sigma^k$, $E[q,n]^{ij}=-i\epsilon^{ijk}q^k$ and $s\cdot q=-\mathbf q\cdot\boldsymbol\sigma$. Using $G_M-F_2=F_1$, $t=E[q,w]$ with

$$w=(S-\nu w_2)\,s+w_2(s\cdot q)\,n,\qquad S=\frac{2Q^2G_MF_1}{D}-\frac{F_2^2}{2M^2},\qquad w_2=\frac{2G_MF_2\nu}{D}.$$

The piece $-F_2^2/2M^2$ has no pole: it is second order in the anomalous moment and not proportional to $\mu$. For the lepton $w=\lambda s$, with $\lambda=2/(Q^2+4m^2x^2)$ after rotation.

Antisymmetry and $\epsilon^{\mu\nu\alpha\beta}\epsilon_{\mu\nu\rho\sigma}=-2(\delta^\alpha_\rho\delta^\beta_\sigma-\delta^\alpha_\sigma\delta^\beta_\rho)$ give $\ell^{\mu\nu}t_{\nu\mu}=-2\lambda[q^2\,s\cdot w'-(q\cdot s)(q\cdot w')]$, the prime marking the nuclear spin. Here $q^2\,s\cdot w'=Q^2(S-\nu w_2)\,\boldsymbol\sigma\cdot\boldsymbol\sigma'$, $q\cdot w'=S\,(s'\cdot q)$, and $(q\cdot s)(q\cdot s')$ averages to $\mathbf q^2\boldsymbol\sigma\cdot\boldsymbol\sigma'/3$. The bracket is $\tfrac13[(2Q^2-\nu^2)S-3Q^2\nu w_2]\,\boldsymbol\sigma\cdot\boldsymbol\sigma'$. Inserting $\nu^2=-Q^2x^2$, $D=Q^2(Q^2+4M^2x^2)$ and the factor 4,

$$\Delta=-\frac{8}{3M^2}\frac{Q^2}{Q^2+4m^2x^2}\Big\{\frac{4M^2G_M[(2+x^2)F_1+3x^2F_2]}{Q^2+4M^2x^2}-(2+x^2)F_2^2\Big\}.$$

## Angles, subtraction and the Zemach term

The substitution $\tan\chi$ gives $\int_0^\pi d\chi/(\tau+x^2)=\pi/\sqrt{\tau(\tau+1)}$. With $\sin^2\!\chi=(1+\tau)-(\tau+x^2)$ this yields $\frac1\pi\int\sin^2\!\chi\,d\chi/(\tau+x^2)=J=\sqrt{1+1/\tau}-1$. Since $x^2/(\tau+x^2)=1-\tau/(\tau+x^2)$, the weights $2+x^2$ and $3x^2$ give

$$A=\tfrac12+(2-\tau)J,\qquad B=\tfrac32-3\tau J .$$

Partial fractions, with $\tau_l=Q^2/4m^2$ and $4m^2(\tau_l-\tau_p)=Q^2/K$, $K=M^2/(M^2-m^2)$, read

$$\frac{4M^2}{(Q^2+4m^2x^2)(Q^2+4M^2x^2)}=\frac{K}{Q^2}\Big[\frac1{\tau_p+x^2}-\frac1{\tau_l+x^2}\Big].$$

With $\mathcal P=2\alpha m/(\pi\mu M)$ the unsubtracted shift is

$$\mathcal P\int\frac{dQ}{Q}\Big\{KG_M\big[F_1(A_p-A_l)+F_2(B_p-B_l)\big]-\tau_lA_lF_2^2\Big\}.$$

At small $\tau$, $A\to2/\sqrt\tau$, so $A_p-A_l\to4(M-m)/Q$, and $4\mathcal PK(M-m)=8\alpha m_r/(\pi\mu)$. The integrand tends to $8\alpha m_r\,dQ/(\pi Q^2)$, which diverges. Nonrelativistic second-order scattering by the Coulomb potential $-4\pi\alpha G_E/Q^2$ and the contact potential $\propto G_M/\mu$, relative to first order, is

$$2\int\!\frac{d^3Q}{(2\pi)^3}\,\frac{-4\pi\alpha G_E}{Q^2}\,\frac{G_M}{\mu}\,\frac{2m_r}{-Q^2}=\frac{8\alpha m_r}{\pi}\int\frac{dQ}{Q^2}\frac{G_EG_M}{\mu}.$$

Its point-particle value is the Coulomb distortion already summed in $\psi(0)$, so $(8\alpha m_r/\pi)\int dQ/Q^2$ is subtracted. Define $\hat A=A-2/\sqrt\tau$, write $F_1=G_E+\tau_pF_2$ in the $4(M-m)/Q$ piece, and use $4K(M-m)\tau_p/Q=Q/(M+m)$. Then $\delta=\delta_Z+\delta_R$ with

$$\delta_Z=\frac{8\alpha m_r}{\pi}\int\frac{dQ}{Q^2}\Big[\frac{G_EG_M}{\mu}-1\Big],\qquad \delta_R=\mathcal P\int\frac{dQ}{Q}R,$$

$$R=KG_M\big[F_1(\hat A_p-\hat A_l)+F_2(B_p-B_l)\big]+\frac{G_MF_2Q}{M+m}-\tau_lA_lF_2^2 .$$

Choosing $G_E$ rather than $F_1$ in $\delta_Z$ is a convention; it places the term $G_MF_2Q/(M+m)$ in $\delta_R$. The product $G_EG_M/\mu$ is the transform $\langle\sin Qr/Qr\rangle$ of the convolved charge and magnetization densities. Two integrations by parts give $\int_0^\infty(\sin y-y)\,dy/y^3=-\tfrac12\int_0^\infty\sin y\,dy/y=-\pi/4$, so $\delta_Z=-2\alpha m_rr_Z$, or $-2m_rr_Z$ in atomic units, with $r_Z$ the mean distance $|\mathbf r-\mathbf r'|$ between charge and magnetization. This term is absent in muonium and survives as $M\to\infty$.

## The point particle, without and with an anomalous moment

Expanding $J$: at small $\tau$, $J=\tau^{-1/2}-1+\dots$, so $\hat A(0)=-\tfrac32$ and $B(0)=\tfrac32$. At large $\tau$, $J=\frac1{2\tau}-\frac1{8\tau^2}+\dots$, so $\tau A\to\tfrac98$, $B\to0$, and $\hat A\to-2/\sqrt\tau\to0$. For any such function $f(Q/2M)-f(Q/2m)$ is the difference of two copies shifted by $\ln(M/m)$ in $\ln Q$, so its integral is $[f(0)-f(\infty)]\ln(M/m)$ (the Frullani integral). For $F_1=1$, $F_2=0$ this gives $\delta=\frac{2\alpha m}{\pi M}K(-\tfrac32)\ln(M/m)$, which is $\delta_{\rm point}$, exact in $m/M$ and free of any constant.

Three integrals up to $Q_0\gg m$ are needed next. With $y=\sqrt{\tau_l}$ and $Y=Q_0/2m$, one has $\tau J=y\sqrt{1+y^2}-y^2$ and $-\tfrac32-\hat A=\tau J-2(\sqrt{1+y^2}-1)/y$. At large $Y$, where $\operatorname{arsinh}Y\to\ln2Y$,

$$\int_0^Y\!\tau J\,\frac{dy}{y}=\tfrac12\big[Y\sqrt{1+Y^2}+\operatorname{arsinh}Y-Y^2\big]\to\tfrac14+\tfrac12\ln2Y,$$

$$\int_0^Y\!\frac{2(\sqrt{1+y^2}-1)}{y^2}dy=2\Big[\operatorname{arsinh}Y-\frac{\sqrt{1+Y^2}-1}{Y}\Big]\to2\ln2Y-2,$$

$$\int_0^Y\!y^2\sqrt{1+y^2}\,dy=\tfrac18\big[Y(2Y^2+1)\sqrt{1+Y^2}-\operatorname{arsinh}Y\big]\to\tfrac{Y^4}4+\tfrac{Y^2}4+\tfrac1{32}-\tfrac18\ln2Y .$$

Since $\tau A/y=y/2+2\tau J/y-y^2\sqrt{1+y^2}+y^3$, the powers of $Y$ cancel in its integral, and with $L_0=\ln(Q_0/m)$

$$\int\!\frac{dQ}{Q}\big(-\tfrac32-\hat A_l\big)=-\tfrac32L_0+\tfrac94,\quad\int\!\frac{dQ}{Q}\big(\tfrac32-B_l\big)=\tfrac32L_0+\tfrac34,\quad\int\!\frac{dQ}{Q}\tau_lA_l=\tfrac98L_0+\tfrac{15}{32}.$$

Now take constant $F_1=1$, $F_2=\kappa$. Then $G_MF_1=\mu$, the subtraction removes the $4(M-m)/Q$ piece whole, and the Frullani rule gives $K\mu(-\tfrac32+\tfrac32\kappa)\ln(M/m)$. The $F_2^2$ term does not fall off at all. With this term alone cut at $\Lambda_c\gg m$ and the convergent terms integrated to infinity (since $\hat A_p\to-4M/Q$, cutting those as well at $\Lambda_c\gg M$ would add about $4\mu\mathcal P M/\Lambda_c$ to $\delta$),

$$\delta=\mathcal P\Big\{-\tfrac32K(1-\kappa^2)\ln\frac Mm-\kappa^2\Big[\tfrac98\ln\frac{\Lambda_c}{m}+\tfrac{15}{32}\Big]\Big\}.$$

A pointlike anomalous moment has no finite answer at this order: the result runs as $-\frac{9\alpha}{4\pi}\frac mM\frac{\kappa^2}{1+\kappa}\ln\Lambda_c$. The form factors are required for the correction to exist. In muonium $\kappa$ is itself of order $\alpha$ and belongs to the next order.

## What survives of the logarithm

Let $\Lambda$ be the scale on which the form factors fall. For $m\ll Q\ll\Lambda,M$ the limits above give a plateau,

$$R_0=-\tfrac32\mu+\tfrac32\mu\kappa-\tfrac98\kappa^2=-\tfrac32\Big(1-\frac{\kappa^2}{4}\Big).$$

Relative to $E_F$ the logarithm is thus the point value times $(1-\kappa^2/4)/(1+\kappa)$; it vanishes at $\kappa=2$ and reverses beyond. This coefficient does not depend on the Born prescription provided $m$ lies well below the first excitation threshold. A non-Born addition is gauge invariant in each photon, also when the two photon momenta are unequal, and regular at zero momentum, so it is bilinear in the field strengths of the two photons and at least second order in $q$. The symmetry under $q\to-q$, $\mu\leftrightarrow\nu$ makes an antisymmetric tensor odd in $q$, so it starts at third order and its $w$ vanishes as $q^2$. Such a term has no plateau and adds no $\ln m$ to $\int R\,dQ/Q$ at leading order; what it leaves is of order $m^2\ln m$. The non-pole term must be kept, though: the pole terms alone would give $-\tfrac32(1-\kappa^2)$, of opposite sign for the proton.

At leading order in $m/M$, split the integral at $Q_0$ on the plateau. Below it the form factors take their static values and the three integrals apply with weights $\mu$, $\mu\kappa$, $-\kappa^2$. Above it $R\to R_\infty=G_M[F_1\hat A_p+F_2(B_p+Q/M)]-\tfrac98F_2^2$, and adding and subtracting $R_0$ between $Q_0$ and $M$ removes $Q_0$:

$$\delta_R=\mathcal P\Big[R_0\ln\frac Mm+C_{\rm low}+C_{\rm high}\Big],\qquad C_{\rm low}=\tfrac94\mu+\tfrac34\mu\kappa-\tfrac{15}{32}\kappa^2,$$

$$C_{\rm high}=\int_0^\infty\frac{dQ}{Q}\big[R_\infty-R_0\,\theta(M-Q)\big].$$

The three plateaus effectively begin at different momenta, $me^{3/2}$, $me^{-1/2}$ and $me^{-5/12}$, as one sees by absorbing each constant into its logarithm. When the plateau heights nearly cancel, these offsets do not. For the point Dirac particle $R_\infty=\hat A_p$, and the first integral with $m\to M$ gives $C_{\rm high}=-\tfrac94=-C_{\rm low}$: the same function switches the plateau on and off. A form factor ends the plateau with a different function, and the cancellation is lost. $C_{\rm high}$ depends on the form factors and on the Born prescription; $R_0$ and $C_{\rm low}$ do not. The expansion fails when $m$ approaches $\Lambda$ or the excitation threshold, as for a muon bound to a proton, where the unexpanded $R$ is needed, and the single two-photon exchange fails when $Z\alpha$ is not small.

## The numbers

For muonium $3\alpha/\pi=0.0069685$, $M/m=206.768$ and $\ln(M/m)=5.3316$, so $\delta=-0.0069685\times5.3316/206.768=-179.7$ ppm. With $E_F=1.84196\times10^{-5}$ eV (no anomalies) this is $-3.310\times10^{-9}$ eV, or $-800.3$ kHz.

For hydrogen $M/m=1836.15$, $\ln(M/m)=7.51543$, $\kappa=1.79285$, $E_F=5.86785\times10^{-6}$ eV. The belief predicts $-0.0069685\times7.51543/1836.15=-28.5$ ppm, that is $-1.67\times10^{-10}$ eV or $-40.5$ kHz.

The prefactor is $\mathcal P=2\times0.00729735/(\pi\times2.79285\times1836.15)=0.9059$ ppm. The plateau is $R_0=-4.1893+7.5107-3.6161=-0.2946$, against $+3.32$ from the pole terms alone. The logarithm contributes $0.9059\times(-0.2946)\times7.51543=-2.01$ ppm, a fraction $0.0703$ of the naive value. A point anomalous moment with only the $F_2^2$ term cut, at $Mc$, $10Mc$ and $100Mc$, gives $-3.4$, $-10.9$ and $-18.5$ ppm, each decade adding $-0.9059\times3.6161\times\ln10=-7.5$ ppm.

For the form factors take the dipole model $G_E=G_M/\mu=(1+Q^2/\Lambda^2)^{-2}$, so that $F_1=(G_E+\tau_pG_M)/(1+\tau_p)$ and $F_2=(G_M-G_E)/(1+\tau_p)$, with the round value $\Lambda c=8\times10^8$ eV, $\Lambda/Mc=0.853$. The constants of $C_{\rm low}$ are $\tfrac32$, $\tfrac12$ and $\tfrac5{12}$ of the plateau magnitudes: $C_{\rm low}=6.2839+3.7554-1.5067=8.5326$. Quadrature gives $C_{\rm high}=-0.472$. Multiplying by $\mathcal P$,

$$\delta_R\approx-2.006+7.730-0.428=5.296\ \text{ppm}.$$

The unexpanded integral gives $5.274$ ppm; the difference of $0.022$ ppm is $0.4\%$ of the leading-order value, and the difference divided by $\mathcal P$ falls tenfold when $m$ is reduced tenfold, so that in ppm, with $\mathcal P\propto m$, it falls as $m^2$. In this model the recoil correction is $+5.3$ ppm, $3.1\times10^{-11}$ eV or $7.5$ kHz, against the predicted $-28.5$ ppm. The convention-dependent term $G_MF_2Q/(M+m)$ supplies $1.8$ ppm of it, so the sign stays positive under the other split. For $\Lambda c=7\times10^8$ and $9\times10^8$ eV the result is $5.4$ and $5.2$ ppm; at leading order in $m/M$, $\Lambda$ enters only through $C_{\rm high}$.

The form factor alone does less. At $\kappa=0$ the prefactor is $0.9059\times2.79285=2.530$ ppm, $C_{\rm high}$ rises from $-2.25$ to $+1.639$, and $2.530\times(-1.5\times7.51543+2.25+1.639)=-18.7$ ppm. In this model the cutoff removes about a third of the point result, and the anomalous moment reverses the sign.

For the Zemach term, with $y=Q/\Lambda$, $1-(1+y^2)^{-4}=y^2\sum_{k=1}^4(1+y^2)^{-k}$, and the four integrals sum to $\frac\pi2(1+\frac12+\frac38+\frac5{16})=\frac{35\pi}{32}$, so $r_Z=\frac4\pi\cdot\frac{35\pi}{32\Lambda}=4.375/\Lambda$. Numerically $r_Z=4.375\times1973.27/(8\times10^8)=1.079\times10^{-5}$ Å and

$$\delta_Z=-\frac{2\times1.07913\times10^{-5}}{0.529177\,(1+1/1836.15)}=-40.8\ \text{ppm},$$

which is $-2.39\times10^{-10}$ eV or $-57.8$ kHz. It scales as $1/\Lambda$ and runs from $-46.6$ to $-36.2$ ppm over the same range. A direct solution of the radial equation with smeared charge and magnetization, for an enlarged model nucleus, gives $1.0006$ times the formula. The elastic total is $-40.8+5.3=-35.5$ ppm, $-2.08\times10^{-10}$ eV or $-50.4$ kHz, before polarizability. It has the sign and rough size of the naive $-28.5$ ppm, but nothing links the two: one is governed by $r_Z$ and persists for an infinitely heavy nucleus, while the other vanishes as $\ln(M/m)/M$.

The numerical check checks the tensor, the contraction and the angular integrals against explicit Dirac matrices, and the logarithmic slopes and constants against quadrature.

## Computed results

```
alpha = 0.00729735 
m_e c^2 = 510999 eV
m_mu c^2 = 1.05658e+08 eV
m_p c^2 = 9.38272e+08 eV
kappa_p = 1.79285 
Bohr radius = 0.529177 angstrom
hbar c = 1973.27 eV angstrom
muonium M/m = 206.768 
muonium ln(M/m) = 5.3316 
muonium E_F (no anomalies) = 1.84196e-05 eV
muonium recoil = -179.69 ppm = -3.3098e-09 eV = -800.3 kHz
hydrogen M/m = 1836.15 
hydrogen ln(M/m) = 7.51543 
hydrogen E_F = 5.86785e-06 eV
hydrogen naive log = -28.522 ppm = -1.6736e-10 eV = -40.468 kHz
(1-kap^2/4)/(1+kap) = 0.0703313 
P = 0.905919 ppm
plateau -3mu/2 = -4.18927 
plateau 3 mu kap/2 = 7.51072 
plateau -9kap^2/8 = -3.61609 
R0 = -0.294637 
pole-only R0 = 3.32145 
point kappa, cutoff 1 Mc = -3.37094 ppm
point kappa, cutoff 10 Mc = -10.9139 ppm
point kappa, cutoff 100 Mc = -18.4569 ppm
model Lambda c = 8e+08 eV
Lambda/(Mc) = 0.852631 
C_low = 8.53256 
C_high = -0.472146 
P R0 ln(M/m) = -2.006 ppm
P C_low = 7.72981 ppm
P C_high = -0.427726 ppm
leading-order sum = 5.29609 ppm
hydrogen recoil = 5.274 ppm = 3.0947e-11 eV = 7.483 kHz
of which GM F2 Q/(M+m) term = 1.83724 ppm
kappa=0 dipole C_high = 1.639 
kappa=0 point C_high = -2.25 
kappa=0 dipole recoil = -18.7047 ppm
r_Z Lambda/hbar = 4.375 
r_Z = 1.07913e-05 angstrom
radial equation / Zemach formula = 1.00059 
hydrogen Zemach = -40.763 ppm = -2.3919e-10 eV = -57.836 kHz
hydrogen elastic total = -35.489 ppm = -2.0824e-10 eV = -50.353 kHz
Lambda c 7e+08 eV recoil = 5.37453 ppm
Lambda c 7e+08 eV Zemach = -46.5864 ppm
Lambda c 9e+08 eV recoil = 5.1817 ppm
Lambda c 9e+08 eV Zemach = -36.2338 ppm
```
